# Separating Slope and Intercept in Tian-Ye-Jin Anomalous Hall Scaling: a numerical check

```python
"""
Anomalous Hall scaling of Tian, Ye and Jin, tested on a Boltzmann model.

Result under test, for magnetization along z and rho = rho0 + rhoT:
  rho_AH = alpha*rho0 + alphaT*rhoT + beta*rho0^2 + kappa*rho0*rho + b*rho^2
  b     = s_int + cT + gTT
  beta  = g00 - g0T + gTT
  kappa = c0 - cT + g0T - 2*gTT       (the scaling law needs kappa = alphaT = 0)
rho0, rhoT : residual and thermal resistivity (micro-ohm cm)
rho_AH     : rho_yx, the inverse of the conductivity tensor (micro-ohm cm)
alpha, alphaT : skew scattering ratio of impurities and of phonons
s_int      : intrinsic Hall conductivity sigma_xy (S/cm)
c0, cT     : coordinate-shift (side-jump) conductivities (S/cm)
g00, g0T, gTT : pair skew scattering conductivities (S/cm)
The data are made by solving the Boltzmann equation on a Fermi circle
numerically and inverting the full tensor; the law is not used for that.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import zeta

SCM = 1e-6                      # 1 S/cm expressed in 1/(micro-ohm cm)
N_ANGLE = 48
phi = 2 * np.pi * np.arange(N_ANGLE) / N_ANGLE
dphi = 2 * np.pi / N_ANGLE
theta = phi[:, None] - phi[None, :]        # final angle minus initial angle
velocity = np.array([np.cos(phi), np.sin(phi)])
turned = np.array([-np.sin(phi), np.cos(phi)])   # z cross velocity

ZERO = dict(alpha=0.0, alphaT=0.0, s_int=0.0, c0=0.0, cT=0.0,
            g00=0.0, g0T=0.0, gTT=0.0)


def resistivity_tensor(rho0, rhoT, p):
    """Solve the linear Boltzmann equation; Drude weight is set to one."""
    w_imp = rho0 * ((1 + 0.5 * np.cos(theta) + 0.2 * np.cos(2 * theta))
                    / (1.5 * np.pi)
                    - p["alpha"] * np.sin(theta) / np.pi
                    + 0.01 * np.sin(2 * theta))
    w_ph = rhoT * ((1 - 0.4 * np.cos(theta)) / (2.4 * np.pi)
                   - p["alphaT"] * np.sin(theta) / np.pi)
    pair = SCM * (p["g00"] * rho0**2 + p["g0T"] * rho0 * rhoT
                  + p["gTT"] * rhoT**2)
    w_pair = -pair * np.sin(theta) / np.pi
    rate = (w_imp + w_ph + w_pair) * dphi
    collision = np.diag(rate.sum(axis=0)) - rate
    # the constant null vector is lifted; all right sides have zero mean
    collision = collision + np.ones((N_ANGLE, N_ANGLE)) / N_ANGLE
    v_jump = np.zeros_like(velocity)
    for w, c in ((w_imp, p["c0"]), (w_ph, p["cT"])):
        length = 0.5 * c * SCM
        out = w * dphi
        v_jump += length * (turned @ out - turned * out.sum(axis=0))
    response = np.linalg.solve(collision, (velocity - v_jump).T)
    sigma = 2 * (velocity + v_jump) @ response / N_ANGLE
    sigma[0, 1] += p["s_int"] * SCM
    sigma[1, 0] -= p["s_int"] * SCM
    return np.linalg.inv(sigma)


def scaled(p, factor):
    return {key: factor * value for key, value in p.items()}


# ---- general law: the error must be cubic in the anomalous coefficients
general = dict(alpha=3e-3, alphaT=5e-4, s_int=1000.0, c0=150.0, cT=-80.0,
               g00=-300.0, g0T=90.0, gTT=60.0)


def law(rho0, rhoT, p):
    b = p["s_int"] + p["cT"] + p["gTT"]
    beta = p["g00"] - p["g0T"] + p["gTT"]
    kappa = p["c0"] - p["cT"] + p["g0T"] - 2 * p["gTT"]
    rho = rho0 + rhoT
    return (p["alpha"] * rho0 + p["alphaT"] * rhoT
            + SCM * (beta * rho0**2 + kappa * rho0 * rho + b * rho**2))


errors = []
for factor in (1.0, 0.5):
    p = scaled(general, factor)
    errors.append(resistivity_tensor(4.0, 10.0, p)[1, 0] - law(4.0, 10.0, p))
cubic_ratio = errors[0] / errors[1]
assert 7.5 < cubic_ratio < 8.5
assert abs(errors[0]) < 2e-3 * law(4.0, 10.0, general)

# ---- coefficients read off the solver's own curve by a quadratic in rho
weak = scaled(general, 0.01)
curve = np.array([resistivity_tensor(4.0, t, weak)
                  for t in np.linspace(0, 10, 9)])
quadratic = np.polyfit(curve[:, 0, 0], curve[:, 1, 0], 2) / 0.01
expected = [980 * SCM, 200 * SCM * 4 + 5e-4,
            (3e-3 - 5e-4) * 4 - 330 * SCM * 16]
assert np.allclose(quadratic, expected, rtol=2e-3)

# ---- example: one-band model films, resistivities roughly as in thin iron
temps = np.array([5.0, 50.0, 100.0, 150.0, 200.0, 250.0, 300.0])
DEBYE = 400.0
RHO_PH_300 = 10.0
films = np.array([2.0, 4.0, 6.0, 8.0])
NOISE = 2e-4
ideal = dict(ZERO, alpha=3e-3, s_int=1000.0, g00=-300.0)


def bloch_gruneisen(T):
    integral = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)),
                    0, DEBYE / T, limit=200)[0]
    return (T / DEBYE)**5 * integral


rho_thermal = np.array([bloch_gruneisen(T) for T in temps])
rho_thermal *= RHO_PH_300 / bloch_gruneisen(300.0)


def measure(rho0, p):
    tensors = np.array([resistivity_tensor(rho0, t, p) for t in rho_thermal])
    return tensors[:, 0, 0], tensors[:, 1, 0]


def line_fit(rho, hall):
    """Slope (S/cm) and intercept (micro-ohm cm) of hall against rho^2."""
    x = rho**2
    dx = x - x.mean()
    slope = dx @ hall / (dx @ dx)
    return slope / SCM, hall.mean() - slope * x.mean()


def line_errors(rho):
    x = rho**2
    sxx = np.sum((x - x.mean())**2)
    return (NOISE / np.sqrt(sxx) / SCM,
            NOISE * np.sqrt(1 / len(x) + x.mean()**2 / sxx))


def split_operator(residual, err_intercept):
    """Weighted least squares of intercept on (rho0, rho0^2)."""
    design = np.column_stack([residual, residual**2 * SCM])
    weight = np.diag(1 / err_intercept**2)
    cov = np.linalg.inv(design.T @ weight @ design)
    return cov @ design.T @ weight, cov


data = [measure(r, ideal) for r in films]
fits = np.array([line_fit(*d) for d in data])
errs = np.array([line_errors(d[0]) for d in data])
residual = np.array([d[0][0] for d in data])
operator, cov = split_operator(residual, errs[:, 1])
alpha_fit, beta_fit = operator @ fits[:, 1]
alpha_err, beta_err = np.sqrt(np.diag(cov))
assert np.all(abs(fits[:, 0] - 1000) < 2)
assert abs(alpha_fit - 3e-3) < 3e-5 and abs(beta_fit + 300) < 5
# equal intercepts hide different skew parts
assert abs(fits[1, 1] - fits[2, 1]) < errs[1, 1]

# ---- error formulas against simulated noise
rng = np.random.default_rng(7)
DRAWS = 6000
sim = np.array([np.polyfit(r**2, (h + NOISE * rng.standard_normal(
    (DRAWS, len(temps)))).T, 1) for r, h in data])
assert np.allclose(sim[:, 0].std(axis=1) / SCM, errs[:, 0], rtol=0.05)
assert np.allclose(sim[:, 1].std(axis=1), errs[:, 1], rtol=0.05)
sim_split = operator @ sim[:, 1]
assert np.allclose(sim_split.std(axis=1), [alpha_err, beta_err], rtol=0.05)

# ---- second data set: impurity coordinate shift, so kappa = c0
C0 = 100.0
shifted = dict(ideal, c0=C0)
data_s = [measure(r, shifted) for r in films]
fits_s = np.array([line_fit(*d) for d in data_s])
alpha_s, beta_s = operator @ fits_s[:, 1]
assert np.all(np.diff(fits_s[:, 0]) > 0)


def end_line(d):
    return line_fit(d[0][[0, -1]], d[1][[0, -1]])


for k in range(len(films)):
    change = np.subtract(end_line(data_s[k]), end_line(data[k]))
    first, last = data[k][0][[0, -1]]
    share = last / (first + last)
    assert np.isclose(change[0], C0 * (1 - share), rtol=0.02)
    assert np.isclose(change[1], C0 * SCM * films[k]**2 * share, rtol=0.02)
    if k == 1:
        share_film, change_film = share, change


def rms_residual(d):
    slope, intercept = line_fit(*d)
    return np.sqrt(np.mean((d[1] - intercept - slope * SCM * d[0]**2)**2))


# ---- neglected effects for the film with rho0 = 4
rho, hall = data[1]
x = rho**2
ALPHA_T = 3e-4
fit_ph = line_fit(*measure(4.0, dict(ideal, alphaT=ALPHA_T)))
dx = x - x.mean()
slope_shift = ALPHA_T * (dx @ rho) / (dx @ dx) / SCM
assert np.isclose(fit_ph[0] - fits[1, 0], slope_shift, rtol=0.02)

M_SAT = 1.7e6                               # A/m, rough
STIFFNESS = 280e-3 * const.e * 1e-20        # J m^2, rough 280 meV A^2
mu_B = const.physical_constants["Bohr magneton"][0]
magnons = zeta(1.5) * (const.k * temps / (4 * np.pi * STIFFNESS))**1.5
k_th = np.sqrt(const.k * 300 / STIFFNESS)
bose = quad(lambda q: q**2 / np.expm1(q**2), 0, 12)[0]
assert np.isclose(magnons[-1], k_th**3 * bose / (2 * np.pi**2), rtol=1e-6)
loss = 2 * mu_B * magnons / M_SAT
fit_mag = line_fit(rho, hall * (1 - loss))

fit_thick = line_fit(1.05 * rho, 1.05 * hall)
assert np.isclose(fit_thick[0] * 1.05, fits[1, 0], rtol=1e-9)
R_ORD = 2e-11                               # m^3/C, rough
field = const.mu_0 * M_SAT
ordinary = R_ORD * field * 1e8              # micro-ohm cm
origin_slope = (x @ hall) / (x @ x) / SCM

# ---- printed numbers (uOcm = micro-ohm cm)
print("inputs: s_int = %.0f S/cm, alpha = %.4f, beta = %.0f S/cm"
      % (ideal["s_int"], ideal["alpha"], ideal["g00"]))
print("Debye temperature = %.0f K, rhoT(300 K) = %.1f uOcm"
      % (DEBYE, RHO_PH_300))
print("Hall noise per point = %.1e uOcm" % NOISE)
print("cubic test: error ratio on halving coefficients = %.3f" % cubic_ratio)
print("film rho0 = 4 uOcm: T (K), rho (uOcm), rho^2 (uOcm^2), rho_AH (uOcm)")
for row in zip(temps, rho, x, hall):
    print("  %5.0f %9.4f %10.4f %10.6f" % row)
print("mean rho^2 = %.4f uOcm^2, mean rho_AH = %.6f uOcm"
      % (x.mean(), hall.mean()))
print("Sxx = %.2f uOcm^4, Sxy = %.5f uOcm^3" % (dx @ dx, dx @ hall))
print("ideal set: rho0 (uOcm), slope, error (S/cm), intercept, error (uOcm)")
for r, f, e in zip(films, fits, errs):
    print("  %3.0f %9.2f %6.2f %10.6f %9.6f" % (r, f[0], e[0], f[1], e[1]))
print("skew part alpha*rho0 of films 4 and 6 = %.4f, %.4f uOcm"
      % tuple(alpha_fit * residual[1:3]))
print("quadratic part beta*rho0^2 of films 4 and 6 = %.4f, %.4f uOcm"
      % tuple(beta_fit * SCM * residual[1:3]**2))
print("alpha = %.6f, error %.6f" % (alpha_fit, alpha_err))
print("beta = %.2f S/cm, error %.2f S/cm" % (beta_fit, beta_err))
print("shifted set, c0 = %.0f S/cm: rho0 (uOcm), slope (S/cm), "
      "intercept (uOcm)" % C0)
for r, f in zip(films, fits_s):
    print("  %3.0f %9.2f %10.6f" % (r, f[0], f[1]))
print("shifted set: alpha = %.6f, beta = %.2f S/cm" % (alpha_s, beta_s))
print("film 4, end-point line: share of c0 added to beta = %.4f" % share_film)
print("film 4, end-point line: slope change = %.2f S/cm, "
      "intercept change = %.6f uOcm" % tuple(change_film))
print("film 4 rms residual: ideal %.2e, shifted %.2e uOcm"
      % (rms_residual(data[1]), rms_residual(data_s[1])))
print("neglected effects, film 4: slope (S/cm), intercept (uOcm)")
print("  phonon skew alphaT = %.1e: %.2f, %.6f" % ((ALPHA_T,) + fit_ph))
print("  gapless bulk magnon loss of M, %.2f %% at 300 K: %.2f, %.6f"
      % ((100 * loss[-1],) + fit_mag))
print("  thickness 5 %% too large: %.2f, %.6f" % fit_thick)
print("  line forced through origin: slope %.2f S/cm" % origin_slope)
print("  ordinary Hall left in at %.2f T: intercept shift %.6f uOcm"
      % (field, ordinary))
print("  largest Hall angle rho_AH/rho = %.5f" % np.max(hall / rho))
print("magnon inputs: M = %.1e A/m, stiffness = %.0f meV A^2"
      % (M_SAT, STIFFNESS / const.e * 1e23))
print("ordinary Hall coefficient = %.1e m^3/C" % R_ORD)
print("all good")
```

Printed output:

```
inputs: s_int = 1000 S/cm, alpha = 0.0030, beta = -300 S/cm
Debye temperature = 400 K, rhoT(300 K) = 10.0 uOcm
Hall noise per point = 2.0e-04 uOcm
cubic test: error ratio on halving coefficients = 7.999
film rho0 = 4 uOcm: T (K), rho (uOcm), rho^2 (uOcm^2), rho_AH (uOcm)
      5    3.9999    15.9990   0.023199
     50    4.1819    17.4881   0.024688
    100    5.6922    32.4011   0.039602
    150    7.8046    60.9122   0.068116
    200    9.9298    98.6018   0.105812
    250   11.9910   143.7852   0.151007
    300   13.9971   195.9175   0.203157
mean rho^2 = 80.7293 uOcm^2, mean rho_AH = 0.087940 uOcm
Sxx = 28481.60 uOcm^4, Sxy = 28.48755 uOcm^3
ideal set: rho0 (uOcm), slope, error (S/cm), intercept, error (uOcm)
    2   1000.14   1.52   0.004798  0.000109
    4   1000.21   1.19   0.007194  0.000122
    6   1000.29   0.97   0.007187  0.000137
    8   1000.38   0.82   0.004774  0.000153
skew part alpha*rho0 of films 4 and 6 = 0.0120, 0.0180 uOcm
quadratic part beta*rho0^2 of films 4 and 6 = -0.0048, -0.0108 uOcm
alpha = 0.003000, error 0.000047
beta = -300.45 S/cm, error 7.08 S/cm
shifted set, c0 = 100 S/cm: rho0 (uOcm), slope (S/cm), intercept (uOcm)
    2   1014.43   0.005304
    4   1022.59   0.008679
    6   1027.83   0.010086
    8   1031.48   0.009505
shifted set: alpha = 0.003148, beta = -244.88 S/cm
film 4, end-point line: share of c0 added to beta = 0.7777
film 4, end-point line: slope change = 22.24 S/cm, intercept change = 0.001244 uOcm
film 4 rms residual: ideal 3.16e-06, shifted 2.17e-04 uOcm
neglected effects, film 4: slope (S/cm), intercept (uOcm)
  phonon skew alphaT = 3.0e-04: 1016.99, 0.007108
  gapless bulk magnon loss of M, 1.80 % at 300 K: 980.85, 0.007708
  thickness 5 % too large: 952.58, 0.007554
  line forced through origin: slope 1055.07 S/cm
  ordinary Hall left in at 2.14 T: intercept shift 0.004273 uOcm
  largest Hall angle rho_AH/rho = 0.01451
magnon inputs: M = 1.7e+06 A/m, stiffness = 280 meV A^2
ordinary Hall coefficient = 2.0e-11 m^3/C
all good
```
